# Yafet–Kittel canting: angle, net moment and high-field susceptibility

## 1. Premises and conventions

- Sublattice A carries one moment $\mathbf M_A$. Sublattice B is split into two halves with moments $\mathbf M_1,\mathbf M_2$ of equal modulus $M_B$, so the whole B sublattice has at most $2M_B$. All moments are per formula unit.
- Moments are classical vectors of fixed modulus. Their directions are free.
- Molecular-field constants $\lambda_{AB}>0$ and $\lambda_{BB}>0$ are antiferromagnetic: a moment $\mathbf M_j$ produces the field $-\lambda_{ij}\mathbf M_j$ on $\mathbf M_i$. $\lambda_{BB}$ couples the two halves of B to each other.
- $\mathbf B=\mu_0\mathbf H$, with $\mathbf H$ the internal field (applied plus demagnetising). Its modulus is $B$. Thus $\lambda$ has the unit tesla per unit of moment.
- Anisotropy is left out. A and each half of B stay uniform inside.

Coupling within A or within one half gives terms proportional to $M_A^2$ or $M_B^2$. These are constant at fixed modulus and are dropped. The energy per formula unit is

$$E=\lambda_{AB}\,\mathbf M_A\cdot(\mathbf M_1+\mathbf M_2)+\lambda_{BB}\,\mathbf M_1\cdot\mathbf M_2-\mathbf B\cdot(\mathbf M_A+\mathbf M_1+\mathbf M_2).$$

Each pair is counted once. The field on $\mathbf M_1$ is $-\partial E/\partial\mathbf M_1=\mathbf B-\lambda_{AB}\mathbf M_A-\lambda_{BB}\mathbf M_2$, as the convention requires.

## 2. Reduction to the B resultant

Let $\mathbf R=\mathbf M_1+\mathbf M_2$. Squaring gives

$$\mathbf M_1\cdot\mathbf M_2=\tfrac12R^2-M_B^2 .$$

Every $\mathbf R$ with $R\le 2M_B$ can be reached: take $\mathbf M_{1,2}=\mathbf R/2\pm\mathbf P$ with $\mathbf P\perp\mathbf R$ and $P^2=M_B^2-R^2/4$. The directions of the two halves therefore enter the energy through a vector $\mathbf R$ that ranges over a ball of radius $2M_B$:

$$E=\tfrac12\lambda_{BB}R^2-(\mathbf B-\lambda_{AB}\mathbf M_A)\cdot\mathbf R-\mathbf B\cdot\mathbf M_A-\lambda_{BB}M_B^2 .$$

Complete the square:

$$E=\tfrac12\lambda_{BB}|\mathbf R-\mathbf R_*|^2-\frac{|\mathbf B-\lambda_{AB}\mathbf M_A|^2}{2\lambda_{BB}}-\mathbf B\cdot\mathbf M_A-\lambda_{BB}M_B^2,$$

$$\mathbf R_*=\frac{\mathbf B-\lambda_{AB}\mathbf M_A}{\lambda_{BB}} .$$

Since $\lambda_{BB}>0$, the best $\mathbf R$ at given $\mathbf M_A$ is the point of the ball nearest to $\mathbf R_*$. If $R_*\le2M_B$, that point is $\mathbf R_*$ itself.

## 3. Zero field: the canting angle

At $\mathbf B=0$, $\mathbf R_*=-(\lambda_{AB}/\lambda_{BB})\mathbf M_A$. Let $\alpha$ be the angle between each half of B and the direction $-\mathbf M_A$. The components along that direction add and the transverse ones cancel, so $R=2M_B\cos\alpha$.

**Canted case,** $\lambda_{AB}M_A<2\lambda_{BB}M_B$. The point $\mathbf R_*$ lies inside the ball, hence

$$\boxed{\cos\alpha=\frac{\lambda_{AB}M_A}{2\lambda_{BB}M_B}}$$

**Collinear case,** $\lambda_{AB}M_A\ge2\lambda_{BB}M_B$. The nearest point lies on the surface, $\mathbf R=-2M_B\,\mathbf M_A/M_A$, and $\alpha=0$.

Torque check in the canted case: $\lambda_{AB}\mathbf M_A=-\lambda_{BB}(\mathbf M_1+\mathbf M_2)$, so the field on $\mathbf M_1$ is

$$-\lambda_{AB}\mathbf M_A-\lambda_{BB}\mathbf M_2=\lambda_{BB}\mathbf M_1 .$$

It is parallel to $\mathbf M_1$ and exerts no torque. The same holds for $\mathbf M_2$ by exchange of labels. On $\mathbf M_A$ the field is $-\lambda_{AB}\mathbf R$, which is parallel to $\mathbf M_A$.

## 4. Zero field: the net moment

In the canted case

$$\mathbf M=\mathbf M_A+\mathbf R_*=-\left(\frac{\lambda_{AB}}{\lambda_{BB}}-1\right)\mathbf M_A .$$

For $\lambda_{AB}>\lambda_{BB}$ the net moment points along the B resultant and has modulus

$$\boxed{M_0=M_A\left(\frac{\lambda_{AB}}{\lambda_{BB}}-1\right)}$$

$M_B$ has dropped out: at fixed $M_A$, a larger $M_B$ is compensated by a larger angle. For $\lambda_{AB}<\lambda_{BB}$ the net moment points along $\mathbf M_A$, with modulus $M_A(1-\lambda_{AB}/\lambda_{BB})$.

## 5. Canted state in a field

Insert $\mathbf R=\mathbf R_*$ and expand the square. The remaining energy depends on the direction of $\mathbf M_A$ through one term:

$$E_*=\left(\frac{\lambda_{AB}}{\lambda_{BB}}-1\right)\mathbf B\cdot\mathbf M_A-\frac{B^2+\lambda_{AB}^2M_A^2}{2\lambda_{BB}}-\lambda_{BB}M_B^2 .$$

Take $\lambda_{AB}>\lambda_{BB}$. Then $E_*$ is lowest for $\mathbf M_A$ antiparallel to $\mathbf B$. For this direction $\mathbf R_*$ is parallel to $\mathbf B$, with

$$R_*=\frac{B+\lambda_{AB}M_A}{\lambda_{BB}} .$$

It lies in the ball as long as

$$B\le B_s=2\lambda_{BB}M_B-\lambda_{AB}M_A .$$

This state is the global minimum. For every allowed pair $(\mathbf M_A,\mathbf R)$ the completed square gives $E\ge E_*(\mathbf M_A)$, and $E_*(\mathbf M_A)$ is no lower than its value at the antiparallel direction, which the state attains.

The moment along the field is $R_*-M_A$:

$$M(B)=M_A\left(\frac{\lambda_{AB}}{\lambda_{BB}}-1\right)+\frac{B}{\lambda_{BB}},\qquad\boxed{\frac{dM}{dB}=\frac1{\lambda_{BB}}}$$

The angle closes according to

$$\cos\alpha(B)=\frac{\lambda_{AB}M_A+B}{2\lambda_{BB}M_B},$$

and reaches zero at $B_s$, where $M=2M_B-M_A$. The slope is constant over the whole range $0<B<B_s$. It comes from the closing of the two halves, with all moduli fixed.

**Form with magnetisation.** Let $V$ be the volume per formula unit, $\mathcal M=M/V$ the magnetisation, and define dimensionless constants by molecular fields $H=-\Lambda\mathcal M$. Equating $\mu_0\Lambda\mathcal M$ with $\lambda M$ gives $\Lambda=\lambda V/\mu_0$. Then

$$\frac{d\mathcal M}{dH}=\frac{\mu_0}{V}\frac{dM}{dB}=\frac{\mu_0}{V\lambda_{BB}}=\frac1{\Lambda_{BB}} .$$

## 6. Collinear state in a field

Take $\lambda_{AB}M_A>2\lambda_{BB}M_B$ and $2M_B>M_A$. Let

$$B\le\lambda_{AB}M_A-2\lambda_{BB}M_B .$$

For every direction of $\mathbf M_A$,

$$|\mathbf B-\lambda_{AB}\mathbf M_A|\ge\lambda_{AB}M_A-B\ge2\lambda_{BB}M_B ,$$

so $R_*\ge2M_B$ and the best $\mathbf R$ has $R=2M_B$. With this modulus fixed, $\mathbf M_A\cdot\mathbf R=\tfrac12(M^2-M_A^2-4M_B^2)$, and apart from constants

$$E=\tfrac12\lambda_{AB}M^2-\mathbf B\cdot\mathbf M .$$

A common rotation of all moments puts $\mathbf M$ along $\mathbf B$ and leaves $M$ unchanged. What remains, $\tfrac12\lambda_{AB}M^2-BM$, increases with $M$ for $M>B/\lambda_{AB}$. The smallest possible $M$ is $2M_B-M_A$. Hence, if also $B\le\lambda_{AB}(2M_B-M_A)$,

$$M=2M_B-M_A,\qquad \frac{dM}{dB}=0\ \text{ within this range.}$$

A nonzero slope at low field thus separates the canted state from the collinear one in this model.

## 7. Illustration: a model of Zn$_x$Ni$_{1-x}$Fe$_2$O$_4$ against zinc content

**Model.** The assumed cation distribution puts zinc on A and nickel on B:

$$(\mathrm{Zn}_x\mathrm{Fe}_{1-x})_A\,[\mathrm{Ni}_{1-x}\mathrm{Fe}_{1+x}]_B\,\mathrm O_4 .$$

Both halves of B have the same composition. The assumed ionic moments are $n_F\mu_B$ for iron with $n_F=$ 5, $n_N\mu_B$ for nickel with $n_N=$ 2, and zero for zinc. Adding the ions on each sublattice,

$$\frac{M_A}{\mu_B}=n_F(1-x),\qquad\frac{2M_B}{\mu_B}=n_N(1-x)+n_F(1+x).$$

The coupling constants are assumed independent of $x$, with assumed values $\lambda_{AB}\mu_B=$ 80 T and $\lambda_{BB}\mu_B=$ 24 T. All results below belong to this model.

**Onset of canting.** As $x$ grows, $M_A$ falls and, because $n_F>n_N$, $M_B$ rises. The ratio $\lambda_{AB}M_A/(2\lambda_{BB}M_B)$ therefore falls steadily. Setting it to 1,

$$\lambda_{AB}n_F(1-x_c)=\lambda_{BB}\left[n_F+n_N+(n_F-n_N)x_c\right],$$

$$x_c=\frac{\lambda_{AB}n_F-\lambda_{BB}(n_F+n_N)}{\lambda_{AB}n_F+\lambda_{BB}(n_F-n_N)} .$$

The assumed values give $x_c=$ 0.492.

**Net moment in zero field.** The two branches are

$$\frac{M_0}{\mu_B}=\begin{cases}n_N+(2n_F-n_N)x, & x\le x_c\\[2pt] n_F(1-x)\left(\lambda_{AB}/\lambda_{BB}-1\right), & x\ge x_c .\end{cases}$$

The first rises with $x$ and the second falls. They meet at $x_c$, since $2M_B=\lambda_{AB}M_A/\lambda_{BB}$ there. The maximum is $M_0=$ 5.93 $\mu_B$ per formula unit.

The table lists the zero-field state and the slope $dM/dB$ for fields up to 10 T. This field satisfies the range conditions of Sections 5 and 6 for all five compositions.

| $x$ | $M_A/\mu_B$ | $2M_B/\mu_B$ | $\alpha$ (degrees) | $M_0/\mu_B$ | $dM/dB$ ($\mu_B$/T) |
|---|---|---|---|---|---|
| 0 | 5.00 | 7.00 | 0 | 2.00 | 0 |
| 0.2 | 4.00 | 7.60 | 0 | 3.60 | 0 |
| 0.4 | 3.00 | 8.20 | 0 | 5.20 | 0 |
| 0.6 | 2.00 | 8.80 | 40.7 | 4.67 | 0.0417 |
| 0.8 | 1.00 | 9.40 | 69.2 | 2.33 | 0.0417 |

**Field response at $x=$ 0.6.** A field of 10 T raises the moment from 4.67 to 5.08 $\mu_B$ per formula unit and closes the angle from 40.7 to 36.4 degrees. The halves of B become parallel at $B_s=$ 51.2 T, where the moment is $2M_B-M_A=$ 6.80 $\mu_B$.